K-shell fluorescence yield from hydrogenic Auger and radiative rates

**Problem**

An atom of nuclear charge Z has lost one 1s electron, and its L shell is full. The vacancy can be filled by emission of a photon or by ejection of a second electron, the Auger process. Using hydrogenic orbitals, find how the two rates depend on Z, obtain the fluorescence yield w (the probability that a photon is emitted), and find the Z at which w = 1/2. Then examine what screening does to the answer, and apply it to the K shells of Ga (Z = 31) and N (Z = 7).

**Model and units**

The orbitals are nonrelativistic and see the bare charge Z. The electron repulsion, which is of order Z against orbital energies of order Z², enters as a first-order perturbation, so the Auger rate is found to leading order at large Z. Photon emission is treated in the electric dipole approximation. The derivation uses atomic units (ħ = m = e = 1, speed of light 1/α). Widths ħΓ are quoted in eV.

Let Γ_R and Γ_A be the radiative and Auger rates. The number N of vacancies obeys dN/dt = −(Γ_R + Γ_A)N, so N = N₀ exp[−(Γ_R + Γ_A)t]. The photons emitted per initial vacancy are

w = (1/N₀) ∫₀^∞ Γ_R N dt = Γ_R/(Γ_R + Γ_A).

**Solution 1: the Auger rate does not depend on Z**

Let the missing 1s electron have spin ↑. In the Auger process two L electrons, in spin orbitals a and b, are replaced by one electron in 1s↑ and one in a continuum orbital ε. The initial and final determinants differ in two spin orbitals, so one-electron operators do not connect them. The golden rule gives

Γ_A = 2π Σ |⟨1s↑, ε|1/r₁₂|a b⟩ − ⟨1s↑, ε|1/r₁₂|b a⟩|²,

summed over the 28 unordered pairs of L electrons and over the angular momentum and spin of the ejected electron. All L orbitals are degenerate here, so this sum does not depend on how the two final L holes are coupled. Energy conservation fixes

ε = −Z²/8 − Z²/8 + Z²/2 = Z²/4, with momentum k = √(2ε) = Z/√2.

The golden rule in this form needs continuum orbitals normalized per unit energy. For a radial function P = C sin(kr + phase) at large r, the overlap of two such functions is C²(π/2)δ(k − k′). Since dε = k dk, δ(k − k′) = k δ(ε − ε′). Hence C²πk/2 = 1 and

C = √(2/(πk)).

The slowly varying Coulomb phase does not alter this amplitude.

Now set x = Zr. A bound radial function, normalized by ∫P² dr = 1, becomes P(r) = Z^(1/2) p(x) with ∫p² dx = 1. Dividing the continuum radial equation by Z² gives

−½ p″ + [l(l+1)/(2x²) − 1/x] p = ¼ p,

which contains no Z. Its amplitude contains k^(−1/2) ∝ Z^(−1/2), so P_ε(r) = Z^(−1/2) p_ε(x).

A repulsion integral contains three bound functions, one continuum function, one factor 1/r₁₂ and two radial integrations. Its power of Z is therefore

Z^(3/2) · Z^(−1/2) · Z · Z^(−2) = Z⁰.

Each matrix element, and with it Γ_A, is independent of Z. The repulsion grows as Z in the smaller atom. The factor P_1s P_a dr₁ carries no power of Z. The factor P_ε P_b dr₂ falls as 1/Z: the energy-normalized radial function of the faster ejected electron contributes Z^(−1/2), and the bound function with its shrinking range contributes Z^(1/2) · Z^(−1). The growth and the fall cancel.

**Solution 2: the size of the Auger rate**

Expand the repulsion in multipoles:

1/r₁₂ = Σ_λ (r_<^λ/r_>^(λ+1)) [4π/(2λ+1)] Σ_q Y*_λq(1) Y_λq(2).

Suppose electron a fills the hole. The angular integral over its coordinate is ∫Y₀₀ Y*_λq Y_(l_a m_a) dΩ. Since Y₀₀ = 1/√(4π), this equals 1/√(4π) for λ = l_a, q = m_a and vanishes otherwise. The direct matrix element is thus √(4π) G D, where

G = ∫Y*_lm Y_(l_a m_a) Y_(l_b m_b) dΩ,

D = [1/(2l_a+1)] ∬ P_1s(r₁)P_a(r₁) (r_<^λ/r_>^(λ+1)) P_ε(r₂)P_b(r₂) dr₁dr₂, λ = l_a.

The exchange element is √(4π) G E, where E is D with a and b interchanged; G is unchanged by the interchange.

Next come the spins. For a and b in different subshells:

- both ↑: amplitude proportional to D − E;
- a↑, b↓: D, since only a can fill the hole;
- a↓, b↑: −E;
- both ↓: zero.

The squares add to D² + E² + (D − E)². Within one subshell D = E, so parallel spins give nothing. Opposite spins give D² for every choice of m_a and m_b.

The remaining angular weight is N_l = 4π Σ G², summed over all m. For 2s2s, G = 1/√(4π) and N₀ = 1. For 2s2p the same value occurs for each of three m, so N₁ = 3. For 2p2p, completeness of the spherical harmonics gives

Σ_l N_l = 4π ∫ (Σ_m |Y₁ₘ|²)² dΩ = 4π · 4π · (3/4π)² = 9.

The product of two l = 1 harmonics has even parity and contains l = 0 and 2. For l = 0, |G| = 1/√(4π) for the three choices m_b = −m_a, so N₀ = 3 and N₂ = 9 − 3 = 6. Therefore

Γ_A = 2π {D_ss² + 3[D_sp² + E_sp² + (D_sp − E_sp)²] + 3D_pp,0² + 6D_pp,2²}.

Because Z drops out, the integrals can be done at Z = 1, with

p_1s = 2x e^(−x), p_2s = x(1 − x/2)e^(−x/2)/√2, p_2p = x² e^(−x/2)/(2√6).

The integral over the hole-filling electron is elementary. For 2s → 1s (λ = 0) the product is √2(s² − s³/2)e^(−3s/2). Direct differentiation confirms

∫₀ˣ (s² − s³/2)e^(−3s/2) ds = (x³/3)e^(−3x/2),

∫ₓ^∞ (s − s²/2)e^(−3s/2) ds = (−x²/3 + 2x/9 + 4/27)e^(−3x/2).

Dividing the first by x, adding the second and multiplying by √2 gives

Y_s(x) = (2√2/27)(3x + 2)e^(−3x/2).

For 2p → 1s (λ = 1) the product is s³e^(−3s/2)/√6, and

√6 Y_p(x) = x^(−2) ∫₀ˣ s⁴e^(−3s/2) ds + x ∫ₓ^∞ s e^(−3s/2) ds.

Repeated integration by parts turns this into

√6 Y_p(x) = [256/(81x²)](1 − e^(−3x/2)) − [4x/3 + 32/9 + 128/(27x)]e^(−3x/2).

One integral with the regular solution p_l of the continuum equation remains in each case:

D_ss = ∫p₀ p_2s Y_s dx, D_sp = ∫p₁ p_2p Y_s dx,

E_sp = ⅓∫p₁ p_2s Y_p dx, D_pp,l = ⅓∫p_l p_2p Y_p dx.

Numerical quadrature gives these contributions to ħΓ_A:

- 2s2s: 0.07 eV
- 2s2p: 0.24 eV
- 2p2p, l = 0: 0.05 eV
- 2p2p, l = 2: 0.61 eV

The total is

Γ_A = 0.0358 a.u., or ħΓ_A = 0.97 eV (1.48 × 10¹⁵ s⁻¹).

**Solution 3: the radiative rate grows as Z⁴**

In a quantization volume V, the electric field coupling for emission into one photon mode has squared strength (2πω/V)|e·d|², where e is the polarization and d the dipole matrix element. The density of modes per unit energy and solid angle is Vω²α³/(2π)³. The golden rule gives

dΓ/dΩ = 2π · (2πω/V)|e·d|² · Vω²α³/(2π)³ = (α³ω³/2π)|e·d|².

Summing over two polarizations and integrating over directions replaces |e·d|² by (8π/3)|d|². One electron therefore radiates at the rate (4/3)α³ω³|d|².

The 2s electrons cannot make this dipole transition, because 2s and 1s have the same parity. For 2p with m = 0, the angular factor is ∫Y₀₀ cosθ Y₁₀ dΩ = 1/√3. Thus |d|² = R_d²/3, where R_d = ∫P_1s r P_2p dr, and by rotational symmetry the other m values give the same. Spin is conserved, so three 2p electrons can fill the vacancy:

Γ_R = 3 · (4/3)α³ω³ · R_d²/3 = (4/3)α³ω³R_d².

The two ingredients are

ω = Z²/2 − Z²/8 = 3Z²/8,

R_d = (1/Z)(1/√6)∫₀^∞ x⁴e^(−3x/2) dx = (1/Z)(24/√6)(2/3)⁵ = 256/(81√6 Z).

So R_d² = 2¹⁵/(3⁹Z²) and ω³ = 3³Z⁶/2⁹. Hence

Γ_R = (2²/3)(3³/2⁹)(2¹⁵/3⁹)α³Z⁴ = (2⁸/3⁷)α³Z⁴ = 3(2/3)⁸α³Z⁴.

The growth comes from Z⁶ in ω³, reduced by Z⁻² because the atom is smaller. Numerically Γ_R = 4.549 × 10⁻⁸ Z⁴ a.u., or ħΓ_R = 1.238 × 10⁻⁶ Z⁴ eV.

**Solution 4: the yield and its crossing**

Divide numerator and denominator of w by 3(2/3)⁸α³:

w = Z⁴/(Z⁴ + a), a = Γ_A/[3(2/3)⁸α³].

With the computed Auger rate,

a = 0.03580/(4.549 × 10⁻⁸) = 7.87 × 10⁵.

The yield is one half when Z⁴ = a, so

Z_half = (7.87 × 10⁵)^(1/4) = 29.8.

No yield was fitted. The fourth root also makes the crossing insensitive to errors: a small relative change in a changes Z_half by one quarter as much. For Z⁴ ≪ a the formula gives w ≈ Z⁴/a, and for Z⁴ ≫ a it gives 1 − w ≈ a/Z⁴. These are limits of the formula; the model itself need not hold at both ends.

**Solution 5: what screening changes**

In an atom the other electrons screen the nucleus, and the scaling x = Zr no longer removes Z. To measure the effect, the orbitals were recomputed in one common potential,

V(r) = −[1 + (Z − 1)φ(r/b)]/r, b = ½(3π/4)^(2/3) Z^(−1/3),

φ(y) = 0.35e^(−0.3y) + 0.55e^(−1.2y) + 0.10e^(−6y).

This is Molière screening with unit charge left at large distance. The rate formulas of Solutions 2 and 3, before hydrogenic values are inserted, hold in any central potential; the Auger energy is now ε_a + ε_b − ε_1s. Filled 3s and 3p subshells are included by the same spin and angular sums, and 3p → 1s emission is added. Left out are 3d and outer electrons, orbital relaxation around the holes, and relativity.

In the table "H" means the hydrogenic model with L electrons, and "S" the screened model with L, 3s and 3p electrons. Widths are in eV. The hydrogenic Auger width is 0.97 eV in every row.

| Z | ħΓ_R, H | w, H | ħΓ_A, S | ħΓ_R, S | w, S |
|---|---|---|---|---|---|
| 20 | 0.20 | 0.17 | 0.52 | 0.11 | 0.17 |
| 30 | 1.00 | 0.51 | 0.70 | 0.70 | 0.50 |
| 31 | 1.14 | 0.54 | 0.71 | 0.81 | 0.53 |
| 40 | 3.17 | 0.76 | 0.82 | 2.52 | 0.75 |

The screened Auger width is not constant. It rises by a factor of 1.6 from Z = 20 to 40, an average power of Z^0.66. "Nearly independent of Z" is therefore fair only beside the radiative width, which rises by a factor of 23, an average power of Z^4.55.

The yield depends only on the ratio of the rates, and in this potential it follows the hydrogenic law more closely than either rate does. The two average powers differ by 4.55 − 0.66 = 3.89, close to 4. The effective constant a = Z⁴Γ_A/Γ_R drifts from 7.7 × 10⁵ to 8.4 × 10⁵, about 8 percent of its value at Z = 20. A comparison restricted to L electrons shows that screening reduces both rates by similar fractions. At Z = 20 screening reduces the Auger width to 0.436/0.974 = 0.45 of its hydrogenic value and the radiative width to 0.098/0.198 = 0.50. At Z = 40 the fractions are 0.64 and 0.69. The two reductions largely cancel in the ratio; this is a numerical finding for this potential, not a derived result. The cancellation is incomplete: with L electrons alone a falls below its hydrogenic value by about 10 percent at Z = 20 and 6 percent at Z = 40, and adding 3s and 3p raises it again, to about 2 percent below the hydrogenic value at Z = 20, 3 percent above at Z = 30 and 6 percent above at Z = 40. The close agreement of the two yield columns at Z = 20 and 30 is thus partly a compensation. At Z = 20 the added shells remove most of the deviation in a; at Z = 30 they overshoot and leave a smaller deviation of opposite sign; at Z = 40 the deviation changes sign but keeps about the same size. The two columns also do not contain the same shells, so their agreement does not isolate the effect of screening.

Interpolation between the calculated atoms puts the screened crossing at Z = 29.2 with L electrons alone and at 30.0 with 3s and 3p added. These values depend on the shells kept and on the potential. Adding a filled 3d subshell to the Auger rate lowers w from 0.499 to 0.496 at Z = 30 and from 0.754 to 0.749 at Z = 40. The sensitivity to the choice of screening potential is not estimated here. The numerical check also compares the hydrogenic rates with an independent solution on a radial grid.

**Application to Ga and N**

Only the nuclear charge enters the formula. For Ga, Z⁴ = 31⁴ = 9.235 × 10⁵, and

w(Ga) = 9.235/(9.235 + 7.871) = 0.54.

The screened model gives 0.53. A K vacancy in Ga thus decays by photon emission in slightly more than half of the cases, within these models.

For N, Z⁴ = 7⁴ = 2401, and

w(N) = 2401/(2401 + 787 090) = 0.003.

This is an extrapolation to be read as an order of magnitude. N has five L electrons, its valence electrons, which do not form the filled hydrogenic shell assumed in the derivation, and Z = 7 is far from the large-Z limit. Weighting the same hydrogenic rates by the average occupation 2s²2p³ halves Γ_R and multiplies the 2s2p and 2p2p Auger parts by 1/2 and 1/5, which gives w = 0.0046. Screening is not included in either estimate. In both, a K vacancy in N decays overwhelmingly by the Auger process.

At the heavy end the model lacks relativity, photon emission beyond the dipole approximation, and the 3d and outer electrons. The usual measure of relativity, (αZ)², is 0.05 at Z = 30 and grows as Z². The calculation supports the yield law between Z = 20 and 40 within the screened model; it does not establish it for heavy atoms.

Values computed for the example and the checks

```
fine-structure constant: 0.00729735
Hartree energy: 27.21139 eV
L-electron pairs summed: 28
hydrogenic K-LL rate, Coulomb functions: 0.03580 a.u.
hydrogenic K-LL width: 0.9742 eV
hydrogenic K-LL rate: 1.480e+15 1/s
  width part 2s2s, continuum l=0: 0.0677 eV
  width part 2s2p, continuum l=1: 0.2405 eV
  width part 2p2p, continuum l=0: 0.0513 eV
  width part 2p2p, continuum l=2: 0.6149 eV
grid, Z=10: Auger 0.9743 eV, radiative 0.01238 eV
grid, Z=20: Auger 0.9743 eV, radiative 0.19804 eV
grid, Z=40: Auger 0.9747 eV, radiative 3.16824 eV
radiative coefficient G_R/Z^4: 4.5487e-08 a.u.
radiative width/Z^4: 1.2378e-06 eV
constant a: 7.8709e+05
hydrogenic half-yield charge: 29.79
hydrogenic yield, Z=20: 0.1689
hydrogenic yield, Z=30: 0.5072
hydrogenic yield, Z=40: 0.7648
screened atoms: widths in eV, yield and effective a (L+M)
  Z=20: K-LL 0.4363, Auger 0.5189, K-L rad 0.0983, rad 0.1074, yield 0.1715, a 7.729e+05
  Z=25: K-LL 0.5035, Auger 0.6169, K-L rad 0.2723, rad 0.3029, yield 0.3293, a 7.955e+05
  Z=30: K-LL 0.5546, Auger 0.6976, K-L rad 0.6156, rad 0.6955, yield 0.4993, a 8.124e+05
  Z=31: K-LL 0.5634, Auger 0.7121, K-L rad 0.7119, rad 0.8066, yield 0.5311, a 8.153e+05
  Z=35: K-LL 0.5950, Auger 0.7649, K-L rad 1.2150, rad 1.3904, yield 0.6451, a 8.256e+05
  Z=40: K-LL 0.6278, Auger 0.8217, K-L rad 2.1755, rad 2.5159, yield 0.7538, a 8.361e+05
screened exponent, K-LL Auger, Z=20 to 40: 0.525
screened exponent, total Auger, Z=20 to 40: 0.663
screened exponent, K-L radiative: 4.468
screened exponent, total radiative: 4.550
screened half-yield charge, L only: 29.22
screened half-yield charge, L+M: 30.02
(alpha*Z)^2 at Z=30: 0.0479
GaN, Ga: hydrogenic radiative width: 1.1431 eV
GaN, Ga (Z=31): hydrogenic yield 0.5399
GaN, Ga (Z=31): screened yield 0.5311
GaN, N (Z=7): extrapolated hydrogenic yield 0.00304
```
